Vacancy-depletion resistivity at a positively charged grain boundary in an acceptor-doped oxide, part 2

A positively charged grain boundary in an oxide repels oxygen vacancies, leaving a depleted layer on each side. The quantity sought is r, the layer's mean vacancy resistivity divided by the bulk value ρ_b. The boundary is the plane x = 0, with core charge Q per unit area and like grains on both sides. Resistances are for unit area. Derivations use SI units, the example engineering units.

Vacancies have charge ze and bulk density c_b; fixed acceptors have charge −e and density N_A = z c_b. Here e is the elementary charge, k the Boltzmann constant, T the temperature, ε the permittivity and φ0 the core potential relative to the grain interior. With φ the local potential, ψ = zeφ/kT, u = zeφ0/kT and the vacancy density is c = c_b exp(−ψ).

The depletion approximation drops the vacancy charge within a width λ of the core. With E0 the core field,

λ = √[2εφ0/(eN_A)], ψ = u(1 − x/λ)²,

E0 = eN_Aλ/ε = 2φ0/λ, Q = 2eN_Aλ,

r = I(u) = ∫₀¹ exp(us²) ds,

I(u) = [exp(u)/(2u)][1 + 1/(2u) + 3/(4u²) + …].

The limiting form is exp(u)/(2u). Both sides together have resistance 2λρ_b r, mostly within a few lengths δ = λ/(2u) of the core. If the field is nearly constant there, one side has

R_side ≈ ρ_b exp(u)/|ψ'(0)| = ρ_b exp(u)kT/(zeE0).

For hops between sites i = 0 to n, the hopping sum of Part 1 is

η_0 − η_n = [J_h/(w c_b)] Σ exp[(ψ_i + ψ_(i+1))/2],

where J_h is the net flux, w the hop rate at equal ψ and η_i the local shift of the electrochemical potential in units of kT.

Keeping the vacancy charge, with screening length L given by L² = εkT/(z²e²c_b), gives the resistance in excess of bulk,

R_ex = ρ_bL ∫₀^u [exp(ψ) − 1] / √{2[ψ − 1 + exp(−ψ)]} dψ,

and the layer ratio 1 + R_ex/(λρ_b). For given Q and a high barrier, φ0 then exceeds the depletion estimate by kT/(ze).

### Temperature dependence

Let b = 1/kT and W = zeφ0. If φ0 is held fixed, u = Wb. The logarithm of the depletion integral is

ln I = u − ln(2u) + 1/(2u) + …

and its derivative with respect to b is

E_act = W[1 − 1/u − 1/(2u²) + …] = W − kT − (kT)²/(2W) + …

The ratio thus contributes slightly less than the barrier energy to an Arrhenius slope. This is added to the activation energy of ρ_b itself. The boundary resistance 2λρ_b r also contains λ, which is proportional to √ε at fixed φ0. If ε falls roughly as 1/T, as in SrTiO3, λ adds about kT/2 to the slope, or 0.02 eV at 500 K. If φ0 changes with temperature, du/db = W + b dW/db, and to first order in 1/u

E_act ≈ (1 − 1/u)(W + b dW/db).

An Arrhenius slope alone therefore does not determine φ0.

### Worked example

The example takes rough values typical of acceptor-doped SrTiO3, an oxide studied for resistive switching: z = 2, T = 500 K, φ0 = 0.40 V, relative permittivity 150, N_A = 2.0 × 10¹⁹ cm⁻³ and lattice constant 0.39 nm.

The barrier energy is 2 × 0.40 eV = 0.80 eV, and kT = 0.04309 eV, so

u = 0.80/0.04309 = 18.57.

The permittivity is ε = 150 × 8.854 × 10⁻¹² = 1.328 × 10⁻⁹ F/m, and eN_A = 3.204 × 10⁶ C/m³. Hence

λ = √[2 × 1.328 × 10⁻⁹ × 0.40/(3.204 × 10⁶)] m = 18.2 nm.

The field at the core is 2 × 0.40 V/18.2 nm = 0.44 MV/cm. The core charge 2eN_Aλ is 11.7 μC/cm². The vacancy density falls from 1.0 × 10¹⁹ cm⁻³ in the bulk to 8.6 × 10¹⁰ cm⁻³ at the core edge.

The limiting form gives

exp(18.567)/(2 × 18.567) = 3.12 × 10⁶.

The depletion integral gives 3.21 × 10⁶, and keeping the vacancy charge gives 3.31 × 10⁶. The last is 6% above the limiting form. With the depletion integral, both sides of one boundary have the vacancy resistance of

2 × 18.2 nm × 3.21 × 10⁶ = 11.7 cm

of bulk material with the same cross-section.

The zone length is δ = 18.2 nm/(2 × 18.57) = 0.49 nm. It contains 62% of the layer resistance, and the first three such lengths contain 94%. The activation energy of the ratio at fixed φ0 is 0.756 eV. At 300 K with the same φ0, u rises to 30.9 and the ratio to 4.5 × 10¹¹. The remaining figures are in the numerical output.

### Holes and electrons

Holes carry charge +e, so for z = 2 their density falls as exp(−ψ/2). Their own layer ratio is I(u/2) = 618. Let f be the bulk conductivity of holes divided by that of vacancies. If both carriers feel the same voltage between the faces of the layer and do not convert into each other inside it, their layer conductances add. The bulk conductivity is proportional to 1 + f, and

r_total = (1 + f)/[1/I(u) + f/I(u/2)].

The two layer currents are equal when f = I(u/2)/I(u) = 1.9 × 10⁻⁴. At f = 0.01 the total ratio is 6.1 × 10⁴, about 52 times smaller than the vacancy ratio. A conductivity that is almost purely ionic in the bulk can thus be mainly electronic across the boundary. If the carriers also fail to exchange in the grains, their voltages across the layer may differ. Each carrier's full path through the specimen must then be summed before the two paths are put in parallel.

Electrons are attracted to the core. In the depletion approximation their layer ratio is ∫₀¹ exp(−us²/2) ds = 0.29, so the layer conducts them better than the bulk does. This number is rough, because it depends on the outer edge of the layer, where the approximation is poor. With the vacancy charge kept in Poisson's equation, the corresponding ratio is 0.17. Electrons match the vacancy current in the layer when their bulk conductivity is of the order of 10⁻⁷ of the vacancy value.

### Discreteness and dielectric response

The mean acceptor spacing N_A^(−1/3) is 3.7 nm, much longer than δ. A uniform acceptor charge is therefore a coarse description of the zone that carries the resistance. For an estimate, place acceptors at random around a point in the core plane, between one lattice constant a and one width λ, and ignore screening. One acceptor at distance r_a shifts the vacancy energy by −ze²/(4πεr_a). For independent positions the variance of the total, in units of (kT)², is

N_A[ze²/(4πεkT)]² ∫_a^λ 4πr_a² dr_a/r_a² = 4πN_A[ze²/(4πεkT)]²(λ − a).

The root-mean-square energy is 0.94 kT. If the boundary behaved as independent parallel columns with Gaussian barriers of this spread, the mean conductance would rise by exp(0.943²/2) = 1.56. This is an order-of-magnitude estimate, since both screening and the independence of columns are uncertain. It also leaves out the discreteness of the core charge. If the core consists of charges of 2e, their mean spacing is 1.7 nm, and the same unscreened estimate for a random arrangement in the core plane gives a spread of about 2.6 kT, much more than the acceptors cause. An ordered or screened core would give less, but a uniform sheet of charge is then an untested assumption.

Discrete hops matter less. Near the core, a chain with hop length d has a geometric series of resistances, with successive terms in the ratio exp(−d/δ). From the hopping sum of Part 1, its resistance is proportional to

d exp[−d/(2δ)]/[1 − exp(−d/δ)] = d/{2 sinh[d/(2δ)]}.

The continuum value is δ, so the quotient is [d/(2δ)]/sinh[d/(2δ)]. For d = 0.196 nm, which is half a lattice constant adjusted so that 93 hops fill the layer, this is 0.993. Solving the rate equations for the whole parabolic layer gives 0.994.

The permittivity of SrTiO3 falls with field. Take E = D/ε + βD³, with D the electric displacement and a rough coefficient β = 8 × 10⁹ V m⁵/C³. In the depleted layer D = eN_Ay, where y is the distance from the outer edge. Integrating E from y = 0 to the new width λ' gives

φ0 = eN_Aλ'²/(2ε) + β(eN_A)³λ'⁴/4.

At fixed φ0 the width shrinks to 18.05 nm, and the layer resistance is multiplied by 0.976. The core field is slightly higher, which makes the resistive zone thinner.

### Voltage and the inferred barrier

The linear result holds while the voltage across one boundary is not much above kT/(ze) = 21.5 mV. For the symmetric boundary of the example at fixed core charge, the conductance exceeds its linear value by about 4% at this voltage, 16% at twice it and 70% at four times it. Switching pulses may exceed this, and they may also move enough vacancies to change the layer. A device simulation should then solve transport and Poisson's equation together, using r only as its low-voltage limit.

An increase of 10 mV in φ0 multiplies the ratio by 1.55. This is much more than the 6% separating the limiting form from the result with mobile charge at the same φ0. When φ0 is the input, errors in it therefore deserve more attention than the choice between these formulas. When φ0 is calculated from Q, the vacancy charge must be kept.

To infer a barrier from a vacancy ratio r, rewrite the limiting form as

u = ln(2ur)

and iterate. The function exp(u)/(2u) has its minimum exp(1)/2 ≈ 1.36 at u = 1, so a larger r has two solutions. The high-barrier one has u > 1. There the iteration converges, because the derivative of its right side is 1/u. For r = 3.118 × 10⁶, starting from 15, the successive values are 18.35, 18.56 and 18.57. The potential is then φ0 = ukT/(ze) = 0.40 V.

The same inversion misleads when holes carry the boundary current. The total ratio 6.1 × 10⁴ found for f = 0.01 would give u = 14.4 and φ0 = 0.31 V, although the potential in the model is 0.40 V. The carrier must be identified before the barrier is extracted.

### The model beside a real oxide

The chosen acceptor density is about 0.1% of the titanium sites, and a core potential of a few tenths of a volt is a reasonable rough scale for SrTiO3 ceramics. The permittivity is about 300 near room temperature and falls on heating, so 150 is a plausible rough value at 500 K. The assumption most exposed in oxidised material is that vacancies alone carry the current. In the model, a bulk hole share of one percent lowers the ratio by a factor of about 50. The value 3 × 10⁶ should therefore be read as the ratio for the vacancy path, not as a prediction of the total boundary resistance.

Other assumptions can fail as well. Acceptors may have segregated to the boundary during sintering, vacancies may bind to acceptors, and the core may have a resistance of its own. None of these effects is sized here. Where the core field is known, the rule R_side ≈ ρ_b exp(u)kT/(zeE0) accounts for segregation only if the field changes little over the length kT/(zeE0) and that length is not below a lattice spacing. Strong segregation breaks both conditions. In the example, an acceptor excess of 50 times the bulk density decaying over 1 nm shrinks this length to 0.14 nm, and the rule falls 12% below the continuum resistance. Binding requires the density of free vacancies, and a core resistance must be added in series.

Computed values

```
GENERAL RESULTS
u=   2: integral 2.36445e+00, exp(u)/2u 1.84726e+00, integral/leading 1.2800, mobile-charge/leading 1.7343
u=   5: integral 1.71722e+01, exp(u)/2u 1.48413e+01, integral/leading 1.1571, mobile-charge/leading 1.3522
u=  10: integral 1.16823e+03, exp(u)/2u 1.10132e+03, integral/leading 1.0608, mobile-charge/leading 1.1275
u=  20: integral 1.24586e+07, exp(u)/2u 1.21291e+07, integral/leading 1.0272, mobile-charge/leading 1.0555
u=  40: integral 2.98057e+15, exp(u)/2u 2.94232e+15, integral/leading 1.0130, mobile-charge/leading 1.0263
leading form equals integral at u = 0.8540
largest integral/leading above that: 1.2847 at u = 2.256
EXAMPLE INPUTS (rough, SrTiO3-like)
vacancy charge number 2, temperature 500 K
core potential 0.40 V, relative permittivity 150
acceptor density 2.00e+19 cm^-3
lattice constant 0.39 nm
nonlinear dielectric coefficient 8.0e+09 V m^5/C^3
EXAMPLE RESULTS
kT 0.04309 eV, vacancy barrier 0.800 eV, u 18.5672
depletion width, one side 18.209 nm
screening length L 2.988 nm
field at core 0.4393 MV/cm
core charge 11.670 uC/cm2
bulk vacancy density 1.000e+19 cm^-3
vacancy density at core edge 8.637e+10 cm^-3
resistivity ratio, exp(u)/2u 3.1179e+06
resistivity ratio, depletion integral 3.2098e+06
resistance ratio, mobile charge kept 3.3059e+06
equivalent bulk thickness, both sides 11.690 cm
resistive zone width/(2u) 0.4904 nm
resistance share within 1 zone 0.6161, within 3 zones 0.9385
activation energy of ratio 0.7556 eV; barrier minus kT 0.7569 eV
NEGLECTED EFFECTS
hole resistivity ratio of layer 6.1827e+02
hole/vacancy bulk conductivity for equal layer currents 1.926e-04
total ratio if hole/vacancy bulk conductivity is 0.01: 6.1265e+04
electron resistivity ratio of layer 0.2909
electron/vacancy bulk conductivity for equal layer currents 9.061e-08
mean acceptor spacing 3.684 nm
rms random vacancy energy 0.943 kT; parallel-column conductance gain 1.560
hop length 0.1958 nm; discrete/continuum 0.9941
nonlinear permittivity: width 18.050 nm, layer resistance factor 0.9756
linear-response voltage scale kT/(ze) 21.54 mV
ratio factor for +10 mV core potential 1.5507
at 300 K, same core potential: u 30.945, ratio 4.5197e+11
```
